Stable Scattering-Matrix Composition for Oblique Phonons in Thick Multilayers

A phonon that strikes a multilayer obliquely can excite two kinds of wave in each layer, and one of them may be evanescent. Let γ₁ ≥ γ₂ ≥ 0 be the attenuations per period of the two Bloch channels of a periodic stack, N the number of periods and ε the relative rounding error of the arithmetic. A product of transfer matrices yields the transmission amplitude t with a relative error of order

|δt/t| ~ ε exp[(γ₁ − γ₂)N].  (1)

Composing scattering matrices avoids this loss, because every exponential in it has modulus at most 1. It needs well-conditioned interface and multiple-reflection matrices. Coexistence of growing and decaying waves is not by itself the cause of the loss: the two channels must grow unequally, and the wanted transmission must be carried by the one that grows less.

**A two-channel example in four-digit arithmetic**

Take a layer that reflects nothing and has two internal channels. The combination (1, 1)/√2 of the external amplitudes passes unchanged, and (1, −1)/√2 is reduced tenfold. The transmission matrix is the sum of the two projectors with weights 1 and 0.1:

s = ½[[1, 1], [1, 1]] + 0.05[[1, −1], [−1, 1]] = [[0.55, 0.45], [0.45, 0.55]].

The transfer description runs from right to left, so it uses the inverse, with weights 1 and 10:

m = ½[[1, 1], [1, 1]] + 5[[1, −1], [−1, 1]] = [[5.5, −4.5], [−4.5, 5.5]].

For N layers the wanted element is t = (sᴺ)₁₁ = ½(1 + 10⁻ᴺ), which tends to one half. From the transfer product mᴺ = [[p, −r], [−r, p]] it is

t = p/(p² − r²).

Up to N = 3 the entries of mᴺ and sᴺ need no more than four digits. Take them as exact, and round every later product and sum, including those in p² − r², to four significant digits. At N = 4, for example, p = 5.5 × 500.5 + 4.5 × 499.5 becomes 2753 + 2248 = 5001.

N = 3: p = 500.5, r = 499.5; p² − r² = 250500 − 249500 = 1000; t = 0.5005.
N = 4: p = 5001, r = 4999; p² − r² = 25010000 − 24990000 = 20000; t = 0.25.
N = 5: p = 50010, r = 49990; p² − r² = 2.501×10⁹ − 2.499×10⁹ = 2×10⁶; t = 0.025.

The true determinants for N = 4 and 5 are 10⁴ and 10⁵. The rounded product therefore reports a stack that becomes opaque, by a factor of ten per layer, while the real one keeps transmitting half the amplitude. Multiplying s instead, with the same rounding, gives 0.5001 after five layers; the true value is 0.500005.

With general growth factors G₁ ≥ G₂ in place of 10ᴺ and 1, the entries are p = ½(G₁ + G₂) and r = ½(G₁ − G₂), so that

p² − r² = (p + r)(p − r) = G₁G₂.

Rounding p and r disturbs p² and r² by about εG₁². Relative to the determinant this is εG₁²/(G₁G₂) = εG₁/G₂. With G₁ = exp(γ₁N) and G₂ = exp(γ₂N) it becomes equation (1). If G₁ = G₂ = G, the matrix is G times the unit matrix and nothing cancels, however large G is.

Once the error exceeds the determinant, the computed determinant is typically of order εG₁², and the computed amplitude is of order G₁/(εG₁²) = 1/(εG₁). This is the false opacity seen above. The cancellation can also be complete: if the products and sums that form the entries at N = 3 are rounded too, p and r become equal at N = 4, and the computed amplitude is infinite. Either way the result is meaningless.

**Adding reflections**

Real layers reflect. Let two identical mirrors, with t = 0.8 and r = 0.6i from either side, touch each other, and let a unit wave arrive from the left. The forward wave f between them consists of what the first mirror transmits plus what has been reflected by the second and then by the first:

f = t + r·r·f, hence f = t/(1 − r²) = 0.8/1.36 = 0.588.

The pair transmits tf = 0.471. It reflects r + t·r·f = 0.6i + 0.282i = 0.882i. The squares are 0.221 and 0.779, and they add to 1, as they must without absorption.

For several channels the numbers become matrices. Define a scattering matrix by outgoing = S · incoming:

(a₋, c₊) = [[S11, S12], [S21, S22]] (a₊, c₋),

where a refers to the left side, c to the right side, and ± to the direction of travel. Put a structure A to the left of a structure B, and call the waves between them f (forward) and g (backward). Then

f = A21 a₊ + A22 g,  g = B11 f + B12 c₋.

Inserting g into the first equation and collecting f gives

f = (I − A22 B11)⁻¹ (A21 a₊ + A22 B12 c₋).

The outgoing waves are c₊ = B21 f + B22 c₋ and a₋ = A11 a₊ + A12 g. Reading off the coefficients of a₊ and c₋, with D = (I − A22 B11)⁻¹, we find

S21 = B21 D A21,
S22 = B22 + B21 D A22 B12,
S11 = A11 + A12 B11 D A21,
S12 = A12 (B12 + B11 D A22 B12).  (2)

The order of the factors matters. A period composed with itself gives two periods, that result composed with itself gives four, and so on; 60 periods are assembled from 4 + 8 + 16 + 32.

**Waves in a cubic layer**

To apply (2) we need the modes of each layer. Let z be the layer normal [001] and x the direction [100]. The layers are linearly elastic, lossless and perfectly bonded. All fields vary as exp(ik_x x − iωt), with the same k_x and ω in every layer, and the motion lies in the xz plane. A prime denotes d/dz. Hooke's law reads

σ_xz = C44(u_x′ + ik_x u_z),
σ_zz = C11 u_z′ + iC12 k_x u_x,
σ_xx = iC11 k_x u_x + C12 u_z′,

and Newton's law reads

−ρω²u_x = ik_x σ_xx + σ_xz′,  −ρω²u_z = ik_x σ_xz + σ_zz′.

Solving the first two lines for u_x′ and u_z′, and eliminating σ_xx, gives four first-order equations:

u_x′ = −ik_x u_z + σ_xz/C44,
u_z′ = −ik_x(C12/C11)u_x + σ_zz/C11,
σ_xz′ = [k_x²(C11 − C12²/C11) − ρω²]u_x − ik_x(C12/C11)σ_zz,
σ_zz′ = −ρω²u_z − ik_x σ_xz.  (3)

In short, ψ′ = Aψ with ψ = (u_x, u_z, σ_xz, σ_zz). A bonded interface transmits displacement and traction, so ψ is continuous.

For a mode exp(iqz) the derivative is iq, and Newton's law becomes

(C11k_x² + C44q² − ρω²)u_x + (C12 + C44)k_x q u_z = 0,
(C12 + C44)k_x q u_x + (C44k_x² + C11q² − ρω²)u_z = 0.

With a = C11k_x² − ρω², b = C44k_x² − ρω² and Y = q², a vanishing determinant requires

C11C44Y² + [C11a + C44b − (C12 + C44)²k_x²]Y + ab = 0.  (4)

The first of the two equations gives the polarization

u_x = (C12 + C44)k_x q,  u_z = −(C11k_x² + C44q² − ρω²),

and Hooke's law gives the tractions. The product of the two roots Y is ab/(C11C44). Write v = ω/k_x for the trace velocity, the speed at which the wave pattern runs along the layers, and let c_L² = C11/ρ and c_T² = C44/ρ. Then

a = ρk_x²(c_L² − v²),  b = ρk_x²(c_T² − v²).

If c_T < v < c_L, the product ab is negative. The roots are then real and of opposite sign: one mode propagates and the other is evanescent.

**Which mode is forward**

The mean power per area towards +z is −½Re(σ·u̇*), with σ = (σ_xz, σ_zz). Since u̇* = iωu*, it equals (ω/2)Im(u*·σ). A propagating mode counts as forward if this flux is positive, and an evanescent one if Im q > 0. The sign of q alone is not used for propagating modes, because in an anisotropic crystal the flux need not follow the wavevector. Reflection z → −z turns a forward mode into a backward one: q, u_z and σ_xz change sign, while u_x and σ_zz do not.

For two solutions of (3) consider F = u₁†σ₂ − σ₁†u₂. Write (3) as u′ = Pu + Eσ, σ′ = Bu − P†σ, where E and B are real diagonal matrices; the entries of (3) have this form. Then

F′ = u₁†(P† − P†)σ₂ − σ₁†(P − P)u₂ + (σ₁†Eσ₂ − σ₁†Eσ₂) + (u₁†Bu₂ − u₁†Bu₂) = 0.

For two modes F varies as exp[i(q₂ − q₁*)z], so it must vanish unless q₂ = q₁*. One evanescent mode alone therefore carries no flux, and it has no cross flux with a propagating mode. With identical half-spaces and one propagating mode in them, T = |t|², R = |r|² and T + R = 1.

**The algorithm**

1. For each material solve (4) and form the mode matrix W = [W₊, W₋], whose columns are the forward and backward modes.

2. At an interface, continuity reads W_L₊a₊ + W_L₋a₋ = W_R₊c₊ + W_R₋c₋. Moving outgoing waves to the left and incoming waves to the right gives

[−W_L₋, W_R₊](a₋, c₊) = [W_L₊, −W_R₋](a₊, c₋).  (5)

Solving this 4×4 system gives the interface scattering matrix.

3. Refer each amplitude to the face from which its wave starts. A forward wave acquires exp(iqd) across thickness d. A backward wave has wavevector −q and covers −d, so it acquires the same factor. Hence S12 = S21 = diag[exp(iqd)] and S11 = S22 = 0. Since Im q ≥ 0, no entry exceeds 1 in modulus.

4. Compose interfaces and layers with (2).

The method has its own weak points. At q = 0 in a layer, a mode and its mirror image coincide up to sign. The columns of W then no longer span all solutions there, and I − A22B11 becomes singular when the two faces of the layer are combined. At normal incidence, k_x = 0, the polarization formula gives a null vector for the transverse mode, and the two decoupled problems should be treated separately. The formula also gives a null vector for the mode with q = 0 at v = c_L. Finally, I − A22B11 approaches singularity when a wave trapped between A and B nearly reproduces itself after a round trip.

**The error law for the transfer matrix**

Write ψ_left = Qψ_right, where Q is a product of factors exp(−Ad), and express Q in the modes of the half-spaces. With no wave arriving from the right,

(a₊, a₋) = [[Q11, Q12], [Q21, Q22]](c₊, 0), so a₊ = Q11c₊ and c₊ = Q11⁻¹a₊.

This form needs one inversion. For many periods the strongest Bloch channel contributes a matrix of rank one to Q11, of size exp(γ₁N), and the next contributions have size exp(γ₂N). The determinant of a rank-one matrix is zero, so det Q11 is of order exp[(γ₁ + γ₂)N], while rounding disturbs it by about ε exp(2γ₁N). The ratio is (1), as in the 2×2 example. The prefactor depends on the mode shapes and is not fixed by this argument.

**A GaAs/AlAs superlattice**

The stack has 60 periods of 12 nm GaAs and 10 nm AlAs, 1320 nm in all, between GaAs half-spaces. Rough typical constants are used: ρ = 5.32 g/cm³ and C11, C12, C44 = 119, 54, 59 GPa for GaAs; 3.76 g/cm³ and 120, 57, 59 GPa for AlAs. The velocities c_L and c_T are 4.73 and 3.33 km/s in GaAs, and 5.65 and 3.96 km/s in AlAs. A trace velocity of 4.5 km/s lies between c_T and c_L in both, so each layer has one propagating and one evanescent mode. At 0.2 THz,

k_x = 2π × 0.2 ps⁻¹/(4.5 nm/ps) = 0.279 nm⁻¹.

Equation (4) gives q = 0.402 nm⁻¹ and a decay constant of 0.0542 nm⁻¹ in GaAs, and 0.328 and 0.0775 nm⁻¹ in AlAs. The incident wavevector makes an angle arctan(0.279/0.402) = 34.8° with the normal.

The eigenvalues of the one-period transfer matrix give γ₁ = 1.706 and γ₂ = 0 to rounding. Adding the decays of the separate layers would give 0.0542 × 12 + 0.0775 × 10 = 1.43; the interfaces account for the difference.

The reference for t is a product of matrix exponentials of (3) in 250-digit arithmetic. In double precision the two methods compare as follows.

N = 10: T = 0.9960 by both; relative error of t 3.5×10⁻¹⁵ (composition), 2.0×10⁻¹⁰ (transfer).
N = 20: T = 0.9949 and 0.9934; errors 6.9×10⁻¹⁵ and 8.0×10⁻⁴.
N = 30: T = 0.9962 and 2.1×10⁻¹⁰; errors 1.0×10⁻¹⁴ and 1.
N = 60: T = 0.9990 and 1.9×10⁻⁵⁵; errors 2.1×10⁻¹⁴ and 1.

A nearly transparent stack is reported as opaque, as in the hand calculation. Between N = 30 and 60 the false T falls by a factor 9×10⁻⁴⁶. The estimate 1/(εG₁) for the amplitude predicts exp(−2 × 1.706 × 30) ≈ 3.5×10⁻⁴⁵, a fair match over 45 decades. At N = 240 the transfer result is not a number: the entries are near exp(409) ≈ 10¹⁷⁸, and their products exceed the largest double-precision number, about 10³⁰⁸. Composition still has a relative error of 8.4×10⁻¹⁴ there. The largest condition number of I − A22B11 met while adding periods one by one up to 60 is 1.09, so the multiple-reflection step is harmless in this example.

Equation (1) was tested by averaging the logarithm of the transfer error over 24 frequencies from 0.195 to 0.205 THz and fitting its growth between 10⁻¹² and 10⁻². The slope is 1.695 per period, against γ₁ − γ₂ = 1.706. With unit prefactor, an error of 1% would be reached at N = ln(0.01/ε)/1.706 = 18.4; it is passed at N = 22, so the prefactor here is well below 1.

**Equal growth, and a Bragg gap**

Lower the trace velocity to 3.5 km/s, below c_T of AlAs, and replace the superlattice by a single AlAs slab of 1000 nm. In AlAs the product ab is now positive, and the roots Y are a complex-conjugate pair: q = ±0.203 + 0.0794i nm⁻¹. Both channels grow by exp(79.4) across the slab, and T = 1.05×10⁻⁶⁹. The transfer product nevertheless gives t with a relative error of 2.8×10⁻¹⁴, and composition with 5.0×10⁻¹⁴. Growing and decaying waves coexist here as strongly as in a thick superlattice, but γ₁ = γ₂, and (1) predicts no exponential loss.

Returning to 4.5 km/s, the strongest gap found between 0.14 and 0.26 THz lies at 0.1527 THz, with γ₂ = 0.1105. Sixty periods transmit about 10⁻⁵. The amplitude computed by composition decays between N = 1024 and 2048 at 0.1105 per period, in agreement with the Bloch eigenvalue, so very small transmissions are resolved too.

**What the numbers mean for a real stack**

At 4 K, hf/(k_BT) = 2.4, so such phonons take part in heat flow; a thermal conductance would need a sum over frequencies, angles and polarizations. Averaged over 0.195–0.205 THz at fixed trace velocity, T = 0.9974, and doubling the frequency grid to 400 points shifts this by 10⁻⁷.

Of the departures from the model tried here, rough interfaces and absorption affect the transmission most. Displacing the interfaces at random by 0 or ±0.283 nm, about one monolayer, leaves a mean T of 0.995 over 100 samples. The squared modulus of the mean amplitude is 0.937 in this small sample; with several thousand samples it settles at about 0.95 (the sampling scatter is about 0.005 for 100 samples and 0.001 for 3000). If the displacements vary along the layers over distances long compared with the wavelength and with the sideways travel of the wave in the stack, this is the specular part, and the remaining 4% (6% in the small sample) is scattered diffusely; shorter steps are outside this estimate. An assumed quality factor of 10⁴ absorbs 6% of the flux. Either effect far outweighs the calculated reflection of 0.1% at N = 60, so the model's T of 0.999 should not be expected of a device.

Raising all stiffnesses by 1% moves the gap by 1.1 GHz, at fixed trace velocity. It happens to return T = 0.999, but only because of where the interference fringes fall: for stiffness changes within ±1%, T varies between 0.995 and 1.000. For lattice dispersion, a chain of planes with spacing h has ω² proportional to sin²(kh/2), which lowers the effective stiffness by the factor 1 − (kh)²/12 for small kh. With h = 0.283 nm and k = 0.490 nm⁻¹, the value at 0.2 THz, this is 0.9984. Applied to the gap, this factor gives a shift of −0.17 GHz; at the gap itself k is only 0.374 nm⁻¹, the factor is 0.9991 and the shift is −0.10 GHz. This indicates only the order of magnitude. The chain would carry transverse waves in GaAs up to 3.7 THz, whereas the measured branch along [001] ends near 2.4 THz; the real crystal is therefore more dispersive, and the shift may be a few times larger. The stability comparison is a matter of arithmetic and does not depend on these corrections. The numerical output follows.

Numbers as computed

```
rho, C11, C12, C44 GaAs (g/cm3, GPa): 5.32 119.0 54.0 59.0
rho, C11, C12, C44 AlAs (g/cm3, GPa): 3.76 120.0 57.0 59.0
cL, cT along [100] GaAs (km/s): 4.730 3.330
cL, cT along [100] AlAs (km/s): 5.649 3.961
frequency 0.2 THz, trace velocity 4.5 km/s
GaAs 12.0 nm, AlAs 10.0 nm, periods 60, total 1320 nm
kx (1/nm): 0.27925
GaAs: real q, decay constant (1/nm): 0.40225 0.05422
AlAs: real q, decay constant (1/nm): 0.32770 0.07754
angle of incident wavevector (deg): 34.77
h f/(k_B T) at 4.0 K: 2.400
Bloch attenuations per period: 1.70624 and 2.2e-16
N=5: T comp. 0.99717561, transfer 0.9972; rel. errors of t 1.7e-15, 1.6e-14
N=10: T comp. 0.99600351, transfer 0.996; rel. errors of t 3.5e-15, 2.0e-10
N=20: T comp. 0.99493014, transfer 0.9934; rel. errors of t 6.9e-15, 8.0e-04
N=30: T comp. 0.99618232, transfer 2.062e-10; rel. errors of t 1.0e-14, 1.0e+00
N=60: T comp. 0.99902613, transfer 1.912e-55; rel. errors of t 2.1e-14, 1.0e+00
  shift of reference, 125 to 250 digits: 0.0e+00
N=240: T comp. 0.99999245, transfer nan; rel. errors of t 8.4e-14, nan
reflection at N=60: 9.7387e-04
largest condition number in the composition: 1.093
error growth per period: measured 1.6949, gamma1-gamma2 1.7063
periods until mean error 1%: found 22, estimate with unit prefactor 18.4
AlAs slab 1000 nm, trace velocity 3.5 km/s: q = +-0.20269 + 0.07942i 1/nm
  growth exponent 79.42, T = 1.0521e-69
  rel. errors of t: composition 5.0e-14, transfer 2.8e-14
strongest gap, 0.14-0.26 THz: 0.15272 THz, T(N=60) 0.00001
  attenuations 1.35109, 0.110465; decay from N=1024 to 2048 0.110465
T averaged over 0.195-0.205 THz: 0.997371, shift from 200 to 400 points 9.4e-08
stiffness +1% (factor 1.01000): T 0.999033, gap shift 1.064 GHz
lattice dispersion (factor 0.99840): T 0.999986, gap shift -0.170 GHz
interfaces moved by 0 or +-0.283 nm, 100 samples:
  mean T 0.99504, coherent part 0.93684, diffuse part 0.05820
assumed quality factor 10000: T 0.93787, absorbed fraction 0.06121
```
